**Cheung extraction from synthetic Schottky-diode curves**

For current $I$ well above the saturation current, voltage differences divided by differences in $\ln I$, plotted against the logarithmic mean of the two currents, form a line with intercept $nkT/q$ and slope $R$; a second line gives the barrier $\phi$. Here $n$ is the ideality factor, $R$ the series resistance, $T$ the temperature, $k$ Boltzmann's constant and $q$ the elementary charge. The program solves the implicit diode equation numerically and asserts that its finite-difference derivative matches the exact analytic derivative of that equation and that the extraction recovers the inputs within stated tolerances. It also asserts that the scatter of 4000 noisy curves at each of four voltage-noise levels agrees with the propagated errors, and does the same for one level of current noise. At 0.3 mV voltage noise the standard deviations are 0.0019 in $n$, 0.065 Ω in $R$ and 0.42 meV in $\phi$. Changing the Richardson constant from 110 to 247 A cm⁻² K⁻² shifts the barrier by 20.9 meV, far more than this random error. Image-force lowering, drift-diffusion supply, self-heating and a 1 K temperature error are sized by passing altered curves through the same extraction. The image-force figures are approximate: the program takes the band bending from the already lowered barrier and evaluates the field at the unaltered junction voltage. A self-consistent treatment gives a lowering of about 14.0 meV at the top current instead of 13.4 meV, and slightly smaller shifts of the extracted parameters.

## Numerical check

```python
"""
Cheung analysis of a forward Schottky diode, tested on synthetic data.
Model: I = Is*(exp((V-I*R)/(n*Vt))-1), Is = S*A*T^2*exp(-phi/Vt), Vt = kT/q.
Result under test, for I >> Is:
  (change of V)/(change of ln I) = n*Vt + R*(change of I)/(change of ln I)
  H = V - n*Vt*ln(I/(S*A*T^2)) = n*phi + R*I
I current (A), V voltage (V), R series resistance (ohm), n ideality factor,
phi barrier (V, numerically eV), S area (cm^2), A Richardson constant
(A/cm^2/K^2), T temperature (K). Voltage noise is independent and Gaussian.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import e, k, h, hbar, m_e, epsilon_0, pi

T, S, A = 300.0, 1e-4, 110.0
n, R, phi = 1.05, 20.0, 0.65
Vt = k * T / e
Is = S * A * T**2 * np.exp(-phi / Vt)
I = np.geomspace(2e-5, 5e-3, 61)
stride = 10
rng = np.random.default_rng(12345)


def log_current(current, temp=T, rich=A):
    return np.log(current / (S * rich * temp**2))


def line_fit(x, y):
    """Unweighted straight line along the last axis: intercept, slope."""
    xm, ym = x.mean(-1, keepdims=True), y.mean(-1, keepdims=True)
    slope = ((x - xm) * (y - ym)).sum(-1) / ((x - xm)**2).sum(-1)
    return ym[..., 0] - slope * xm[..., 0], slope


def differences(current, voltage, s):
    """Logarithmic-mean current and difference quotient of the voltage."""
    dln = np.log(current[..., s:] / current[..., :-s])
    x = (current[..., s:] - current[..., :-s]) / dln
    return x, (voltage[..., s:] - voltage[..., :-s]) / dln


def cheung(current, voltage, s=stride, temp=T, rich=A):
    """Return n, R from first line, phi, R from second line."""
    x, d = differences(current, voltage, s)
    nvt, r1 = line_fit(x, d)
    n_fit = nvt / (k * temp / e)
    H = voltage - np.expand_dims(nvt, -1) * log_current(current, temp, rich)
    h0, r2 = line_fit(current, H)
    return np.array([n_fit, r1, h0 / n_fit, r2])


def fit_weights(x):
    """Weights of each ordinate in the intercept and slope of a line."""
    dx = x - x.mean()
    slope = dx / np.sum(dx**2)
    return 1 / len(x) - x.mean() * slope, slope


def noise_weights(current, s):
    """First-order response of n, R1, phi, R2 to each voltage error."""
    dln = np.log(current[s:] / current[:-s])
    x = (current[s:] - current[:-s]) / dln
    rows = []
    for w in fit_weights(x):
        row = np.zeros(len(current))
        row[s:] += w / dln
        row[:-s] -= w / dln
        rows.append(row)
    u, r1 = rows[0] / Vt, rows[1]
    q, g = fit_weights(current)
    L = log_current(current)
    lever = phi + Vt * (q @ L)
    return np.array([u, r1, (q - lever * u) / n, g - Vt * (g @ L) * u]), lever


# Independent road: solve the implicit diode equation at fixed voltage.
def solve_current(v):
    def f(i):
        return i - Is * np.expm1((v - i * R) / (n * Vt))
    return brentq(f, 0.0, v / R, xtol=1e-18, rtol=1e-13)


for v in (0.05, 0.40):
    dv = 1e-4
    slope = 2 * dv / np.log(solve_current(v + dv) / solve_current(v - dv))
    i0 = solve_current(v)
    assert abs(slope / (i0 * R + n * Vt * i0 / (i0 + Is)) - 1) < 1e-4
v_sweep = np.linspace(0.22, 0.45, 24)
i_sweep = np.array([solve_current(v) for v in v_sweep])
sweep = cheung(i_sweep, v_sweep, 4)
truth = np.array([n, R, phi, R])
# The neglected "-1" in the diode law sets these tolerances.
assert np.all(np.abs(sweep - truth) < [1e-3, 0.02, 5e-4, 0.02])

# Noise-free data, with and without the "-1" of the diode law.
V_true = I * R + n * Vt * np.log1p(I / Is)
V_lim = I * R + n * Vt * np.log(I / Is)
clean = cheung(I, V_true)
ideal = cheung(I, V_lim)
assert np.allclose(ideal, truth, rtol=1e-9)
assert np.all(np.abs(clean - truth) < [1e-3, 0.02, 5e-4, 0.02])

# Geometric-mean abscissa: predicted inflation of the resistance.
half = 0.5 * np.log(I[stride] / I[0])
_, d_lim = differences(I, V_lim, stride)
_, R_geo = line_fit(np.sqrt(I[stride:] * I[:-stride]), d_lim)
assert abs(R_geo / R - np.sinh(half) / half) < 1e-8

print(f"Vt = {Vt*1e3:.3f} mV; n*Vt = {n*Vt*1e3:.3f} mV; Is = {Is*1e9:.3f} nA")
print(f"Inputs: n = {n:.3f}, R = {R:.2f} ohm, phi = {phi:.4f} eV")
print(f"T = {T:.0f} K, area = {S:.1e} cm2, A* = {A:.0f} A/cm2/K2")
print(f"{len(I)} currents, {I[0]*1e3:.3f} to {I[-1]*1e3:.3f} mA, s = {stride}")
print(f"Step in ln I over s points = {2*half:.4f}; I_min/Is = {I[0]/Is:.0f}")
print(f"Voltage sweep, solved: n {sweep[0]:.5f}, R {sweep[1]:.4f} ohm, "
      f"phi {sweep[2]:.5f} eV")
print(f"Noise-free grid: n {clean[0]:.5f}, R {clean[1]:.4f} ohm, "
      f"phi {clean[2]:.5f} eV")
print(f"R with geometric-mean current = {R_geo:.3f} ohm")

# One noisy curve.
sigma = 3e-4
W, lever = noise_weights(I, stride)
sd_unit = np.linalg.norm(W, axis=1)
V = V_true + sigma * rng.standard_normal(len(I))
one = cheung(I, V)
assert np.all(np.abs(one - clean) < 4 * sigma * sd_unit)
x, d = differences(I, V, stride)
H = V - one[0] * Vt * log_current(I)
residual = H - one[0] * one[2] - one[3] * I
sigma_est = np.sqrt(np.sum(residual**2) / (len(I) - 3))
assert abs(sigma_est / sigma - 1) < 0.4
print(f"One curve, voltage noise {sigma*1e3:.2f} mV:")
for j in (0, 10, 50, 60):
    print(f"  point {j:2d}: I {I[j]*1e3:.5f} mA, V {V[j]*1e3:.3f} mV, "
          f"H {H[j]*1e3:.3f} mV")
for j in (0, 50):
    print(f"  pair {j},{j+stride}: mean I {x[j]*1e3:.5f} mA, "
          f"dV/dlnI {d[j]*1e3:.3f} mV")
print(f"  line 1: intercept {one[0]*Vt*1e3:.3f} mV, slope {one[1]:.3f} ohm")
print(f"  line 2: intercept {one[0]*one[2]*1e3:.2f} mV, "
      f"slope {one[3]:.3f} ohm")
print(f"  result: n {one[0]:.4f}, phi {one[2]:.4f} eV; "
      f"noise from residuals {sigma_est*1e3:.3f} mV")

# Repeated curves: full algorithm against propagated errors.
print("4000 curves per level: mean (sd; predicted sd)")
for level in (1e-4, 3e-4, 1e-3, 3e-3):
    trials = cheung(I, V_true + level * rng.standard_normal((4000, len(I))))
    mean, sd, pred = trials.mean(1), trials.std(1, ddof=1), level * sd_unit
    assert np.all(np.abs(sd / pred - 1) < 0.06)
    assert np.all(np.abs(mean - clean) < 0.1 * pred)
    print(f"  {level*1e3:.1f} mV: n {mean[0]:.4f} ({sd[0]:.4f}; {pred[0]:.4f})"
          f", R {mean[1]:.3f} ({sd[1]:.3f}; {pred[1]:.3f}) ohm")
    print(f"    phi {mean[2]*1e3:.2f} ({sd[2]*1e3:.2f}; {pred[2]*1e3:.2f}) meV"
          f", second R sd {sd[3]:.3f} ohm")
    if level == sigma:
        corr_mc = np.corrcoef(trials[0], trials[2])[0, 1]
corr = W[0] @ W[2] / (sd_unit[0] * sd_unit[2])
assert abs(corr_mc - corr) < 0.06
print(f"Lever phi+Vt*sum(qL) = {lever:.4f} V; correlation of n and phi: "
      f"{corr_mc:.3f}, predicted {corr:.3f}")

# Relative noise in the current reading, voltage known.
rel = 0.005
I_read = I * (1 + rel * rng.standard_normal((4000, len(I))))
trials = cheung(I_read, V_true)
pred = rel * np.linalg.norm(W * (n * Vt + I * R), axis=1)
sd_i = trials.std(1, ddof=1)
assert np.all(np.abs(sd_i / pred - 1) < 0.08)
assert np.all(np.abs(trials.mean(1) - clean) < 0.25 * pred)
print(f"Current noise {rel*100:.1f}%: sd n {sd_i[0]:.4f} (pred {pred[0]:.4f}), "
      f"R {sd_i[1]:.3f} ({pred[1]:.3f}) ohm, "
      f"phi {sd_i[2]*1e3:.2f} ({pred[2]*1e3:.2f}) meV")

# Choice of stride, direct fit, naive error bars and shorter window.
P = np.linalg.pinv(np.column_stack([np.ones(len(I)), log_current(I), I]))
direct = np.array([P[1] / Vt, P[2], (P[0] - phi * P[1] / Vt) / n])
sd_direct = np.linalg.norm(direct, axis=1)
print(f"Predicted sd at {sigma*1e3:.1f} mV: n, R (ohm), phi (meV)")
stride_sd = {}
for s in (1, 5, 10, 20):
    stride_sd[s] = np.linalg.norm(noise_weights(I, s)[0], axis=1)
    assert np.all(stride_sd[s][:3] >= sd_direct * (1 - 1e-8))
    a = sigma * stride_sd[s]
    print(f"  s = {s:2d}: {a[0]:.5f}, {a[1]:.4f}, {a[2]*1e3:.3f}")
assert np.all(stride_sd[10][:2] < stride_sd[1][:2])
a = sigma * sd_direct
print(f"  direct fit: {a[0]:.5f}, {a[1]:.4f}, {a[2]*1e3:.3f}")
wa, wb = fit_weights(x)
naive = np.sqrt(2) * sigma / (2 * half)
print(f"  s = 10, differences wrongly taken independent: "
      f"{naive*np.linalg.norm(wa)/Vt:.5f}, {naive*np.linalg.norm(wb):.4f}")
I_short = np.geomspace(I[0], 5e-4, len(I))
short = sigma * np.linalg.norm(noise_weights(I_short, stride)[0], axis=1)
assert short[1] > sigma * sd_unit[1]
print(f"  s = 10, top current 0.5 mA: {short[0]:.5f}, {short[1]:.4f}, "
      f"{short[2]*1e3:.3f}")

# Rough silicon parameters for the sizes of neglected effects.
N_d, eps_r, mobility, kappa = 1e16, 11.7, 1200.0, 1.48
m_l, m_t = 0.92, 0.19
eps = eps_r * epsilon_0
m_dos = 6**(2 / 3) * (m_l * m_t**2)**(1 / 3)
N_c = 2 * (2 * pi * m_dos * m_e * k * T / h**2)**1.5 * 1e-6
V_bi = phi - Vt * np.log(N_c / N_d)
V_j = V_lim - I * R
radius = np.sqrt(S / pi)
assert V_bi - V_j[-1] - Vt > 0


def peak_field(v):
    """Depletion field in V/m."""
    return np.sqrt(2 * e * N_d * 1e6 * (V_bi - v - Vt) / eps)


def lowering(v):
    return np.sqrt(e * peak_field(v) / (4 * pi * eps))


v_rich = A * T**2 / (e * N_c)
supply = v_rich / (mobility * peak_field(V_j) / 100)
R_th = 1 / (4 * kappa * radius)
T_hot = T + R_th * I * V_lim


def voltage_at(temp):
    return I * R + n * phi + n * k * temp / e * log_current(I, temp)


cases = {
    "image force": V_lim + n * (lowering(0.0) - lowering(V_j)),
    "drift-diffusion": V_lim + n * Vt * np.log1p(supply),
    "self-heating": voltage_at(T_hot),
    "diode 1 K hotter": voltage_at(T + 1.0),
}
print("Shift of n, R1 (ohm), R2 (ohm), phi (meV) by neglected effects:")
for name, curve in cases.items():
    c = cheung(I, curve) - ideal
    print(f"  {name}: {c[0]:+.4f}, {c[1]:+.3f}, {c[3]:+.3f}, {c[2]*1e3:+.2f}")
T1 = T + 1.0
warm = cheung(I, cases["diode 1 K hotter"])
phi_warm = T / T1 * (phi + 2 * k * T1 / e * np.log(T / T1))
assert np.allclose(warm, [n * T1 / T, R, phi_warm, R], rtol=1e-8)

A_free = 4 * pi * e * m_e * k**2 / h**3 * 1e-4
A_band = A_free * (2 * m_t + 4 * np.sqrt(m_l * m_t))
alt = cheung(I, V_lim, rich=A_band)
assert np.allclose(alt, [n, R, phi + Vt * np.log(A_band / A), R], rtol=1e-8)
E00 = hbar / 2 * np.sqrt(N_d * 1e6 / (m_t * m_e * eps))
n_tunnel = E00 / Vt / np.tanh(E00 / Vt)
R_spread = 1 / (e * N_d * mobility) / (4 * radius)
print(f"A* from (100) band masses = {A_band:.1f} A/cm2/K2: "
      f"phi shift {(alt[2]-phi)*1e3:+.2f} meV")
print(f"Tunnelling energy E00 = {E00*1e3:.3f} meV, n from it {n_tunnel:.5f}")
print(f"Doping {N_d:.1e} cm-3, doping/Nc = {N_d/N_c:.2e}; "
      f"spreading R = {R_spread:.1f} ohm")
print(f"Built-in {V_bi:.4f} V, top junction voltage {V_j[-1]:.4f} V; "
      f"top heating {T_hot[-1]-T:.3f} K")
print(f"Image lowering: {lowering(0.0)*1e3:.2f} meV at zero bias, "
      f"{lowering(V_j[-1])*1e3:.2f} meV at top current")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Vt = 25.852 mV; n*Vt = 27.145 mV; Is = 11.916 nA
Inputs: n = 1.050, R = 20.00 ohm, phi = 0.6500 eV
T = 300 K, area = 1.0e-04 cm2, A* = 110 A/cm2/K2
61 currents, 0.020 to 5.000 mA, s = 10
Step in ln I over s points = 0.9202; I_min/Is = 1678
Voltage sweep, solved: n 1.04993, R 20.0006 ohm, phi 0.65002 eV
Noise-free grid: n 1.04986, R 20.0019 ohm, phi 0.65004 eV
R with geometric-mean current = 20.713 ohm
One curve, voltage noise 0.30 mV:
  point  0: I 0.02000 mA, V 201.555 mV, H 683.915 mV
  point 10: I 0.05020 mA, V 228.260 mV, H 685.566 mV
  point 50: I 1.99211 mA, V 366.437 mV, H 723.528 mV
  point 60: I 5.00000 mA, V 451.423 mV, H 783.460 mV
  pair 0,10: mean I 0.03282 mA, dV/dlnI 29.020 mV
  pair 50,60: mean I 3.26858 mA, dV/dlnI 92.351 mV
  line 1: intercept 27.225 mV, slope 19.914 ohm
  line 2: intercept 683.82 mV, slope 19.891 ohm
  result: n 1.0531, phi 0.6493 eV; noise from residuals 0.304 mV
4000 curves per level: mean (sd; predicted sd)
  0.1 mV: n 1.0498 (0.0006; 0.0006), R 20.002 (0.022; 0.022) ohm
    phi 650.04 (0.14; 0.14) meV, second R sd 0.020 ohm
  0.3 mV: n 1.0499 (0.0019; 0.0019), R 20.001 (0.065; 0.065) ohm
    phi 650.03 (0.42; 0.42) meV, second R sd 0.061 ohm
  1.0 mV: n 1.0500 (0.0061; 0.0062), R 20.000 (0.215; 0.216) ohm
    phi 650.02 (1.40; 1.41) meV, second R sd 0.198 ohm
  3.0 mV: n 1.0500 (0.0185; 0.0186), R 19.997 (0.644; 0.648) ohm
    phi 650.07 (4.23; 4.24) meV, second R sd 0.603 ohm
Lever phi+Vt*sum(qL) = 0.2375 V; correlation of n and phi: -0.994, predicted -0.994
Current noise 0.5%: sd n 0.0018 (pred 0.0017), R 0.093 (0.092) ohm, phi 0.38 (0.37) meV
Predicted sd at 0.3 mV: n, R (ohm), phi (meV)
  s =  1: 0.00460, 0.1539, 1.042
  s =  5: 0.00228, 0.0780, 0.519
  s = 10: 0.00186, 0.0648, 0.424
  s = 20: 0.00182, 0.0645, 0.414
  direct fit: 0.00166, 0.0555, 0.379
  s = 10, differences wrongly taken independent: 0.00328, 0.0759
  s = 10, top current 0.5 mA: 0.00462, 0.8738, 0.916
Shift of n, R1 (ohm), R2 (ohm), phi (meV) by neglected effects:
  image force: +0.0270, +0.199, +0.211, -1.80
  drift-diffusion: +0.0061, +0.116, +0.121, +0.65
  self-heating: +0.0000, -0.018, -0.018, -0.01
  diode 1 K hotter: +0.0035, +0.000, -0.000, -2.33
A* from (100) band masses = 246.6 A/cm2/K2: phi shift +20.87 meV
Tunnelling energy E00 = 1.245 meV, n from it 1.00077
Doping 1.0e+16 cm-3, doping/Nc = 3.64e-04; spreading R = 23.0 ohm
Built-in 0.4453 V, top junction voltage 0.3514 V; top heating 0.068 K
Image lowering: 21.06 meV at zero bias, 13.36 meV at top current
ALL CHECKS PASSED
```
